# The slow secondary-electron spectrum of a metal and its peak: a numerical check

```python
"""Slow secondary-electron spectrum of a free-electron metal.
Result under test: dN/dE = C*E/(E+phi)^4, with its peak at E = phi/3.
E: vacuum kinetic energy; phi: work function; excess = E+phi: energy above
the Fermi level; inner energy = Fermi energy + excess, from the band bottom.
Source: fast primary, bare Coulomb force. Loss: electron-electron scattering
with static Thomas-Fermi screening. Atomic units inside, eV and angstrom out.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, dblquad
from scipy.optimize import minimize_scalar, brentq

pi = np.pi
HA = const.physical_constants["Hartree energy in eV"][0]
BOHR = const.physical_constants["Bohr radius"][0] * 1e10
rng = np.random.default_rng(12345)

# Rough typical inputs for clean aluminium in a scanning electron microscope
fermi_ev, phi_ev, beam_ev, elastic_ang = 11.7, 4.3, 5000.0, 10.0
eF, phi, beam = fermi_ev / HA, phi_ev / HA, beam_ev / HA
kF, speed = np.sqrt(2 * eF), np.sqrt(2 * beam)
kappa = np.sqrt(4 * kF / pi)


def gauss(n, low, high):
    x, w = np.polynomial.legendre.leggauss(n)
    return low + (high - low) * (x + 1) / 2, w * (high - low) / 2


def peak_of(spectrum):
    scale = spectrum(phi / 3)
    res = minimize_scalar(lambda e: -spectrum(e) / scale,
                          bounds=(0.02 / HA, 15 / HA), method="bounded",
                          options={"xatol": 1e-7})
    return res.x


# ---------- source of excited electrons ----------
def source_formula(excess):
    return kF**3 / (3 * pi * beam * excess**2)


def source_quadrature(excess):
    """Fermi-sphere integral of q^-5 done numerically."""
    kout = np.sqrt(2 * (eF + excess))
    k, wk = gauss(200, 0, kF)
    mu, wm = gauss(240, -1, 1)
    q2 = kout**2 + k[:, None]**2 - 2 * kout * k[:, None] * mu
    integral = 2 * pi * np.sum(wk[:, None] * wm * k[:, None]**2 * q2**-2.5)
    return 2 * kout * integral / (pi**2 * speed**2)


for ex_ev in (4.5, 8.0, 20.0):
    ex = ex_ev / HA
    assert abs(source_quadrature(ex) / source_formula(ex) - 1) < 1e-6


def source_sampling(excess, n=2000000, repeats=3, half_window=1.0):
    """Golden rule with energy conservation sampled in a finite window."""
    kout = np.sqrt(2 * (eF + excess))
    total, most_backward = 0.0, 0.0
    for _ in range(repeats):
        k = kF * rng.random(n)**(1 / 3)
        c = rng.uniform(-1, 1, n)
        qx, qz = -k * np.sqrt(1 - c * c), kout - k * c
        q2 = qx**2 + qz**2
        cv = rng.uniform(-1, 1, n)
        az = rng.uniform(0, 2 * pi, n)
        vq = speed * (qz * cv + qx * np.sqrt(1 - cv**2) * np.cos(az))
        hit = np.abs((kout**2 - k**2) / 2 + q2 / 2 - vq) < half_window
        total += np.sum(q2[hit]**-2) / (2 * half_window)
        most_backward = max(most_backward, np.max(-kout * cv[hit]))
    mean = total / (n * repeats)
    volume = 4 * pi * kF**3 / 3
    rate = 2 * pi * 2 * 16 * pi**2 / (2 * pi)**6 * 4 * pi * kout * volume
    return rate * mean / speed, most_backward


sampled, backward = source_sampling(15 / HA)
sample_ratio = sampled / source_formula(15 / HA)
k_needed = np.sqrt(2 * (eF + phi))
# Sampling noise is about one per cent
assert abs(sample_ratio - 1) < 0.05
# Direct secondaries of a normal beam cannot point outward fast enough
assert backward < kF + 1.0 / speed < k_needed

# ---------- pair-excitation strength, by counting electrons ----------
n = 3000000
k = kF * rng.random(n)**(1 / 3)
c = rng.uniform(-1, 1, n)
q_test, w_test, half = 0.7, 0.1, 0.02
transfer = k * c * q_test + q_test**2 / 2
count = np.mean((k**2 + 2 * transfer > kF**2)
                & (np.abs(transfer - w_test) < half))
strength = 2 * (4 * pi * kF**3 / 3) / (2 * pi)**3 * count / (2 * half)
assert abs(strength / (w_test / (2 * pi**2 * q_test)) - 1) < 0.03


# ---------- inelastic free path ----------
def screening_integral(kf):
    kap2 = 4 * kf / pi
    return quad(lambda q: (4 * pi / (q * q + kap2))**2, 0, 2 * kf)[0]


I_scr = screening_integral(kF)


def path_formula(excess):
    return 16 * pi**3 * (eF + excess) / (I_scr * excess**2)


def path_full(excess, kf=kF):
    """Golden rule with full kinematics of the Fermi sea, static screening."""
    p = np.sqrt(kf**2 + 2 * excess)
    w, ww = gauss(60, 0, excess)
    w = w[:, None]
    pf = np.sqrt(p * p - 2 * w)
    nq = 4000
    q = p - pf + 2 * pf * (np.arange(nq) + 0.5) / nq
    kz = w / q - q / 2
    area = (np.clip(kf**2 - kz**2, 0, None)
            - np.clip(kf**2 - (kz + q)**2, 0, None))
    pair = area / (4 * pi**2 * q)
    force = 4 * pi / (q * q + 4 * kf / pi)
    inner = np.sum(q * force**2 * pair, axis=1) * 2 * pf[:, 0] / nq
    return p / (np.sum(ww * inner) / (2 * pi * p))


for kf in (kF, 0.7 * kF):
    small = 0.02 / HA
    low = 16 * pi**3 * (kf**2 / 2 + small)
    low /= screening_integral(kf) * small**2
    assert abs(path_full(small, kf) / low - 1) < 0.01


# ---------- escape through the surface ----------
def cone_transmission(e):
    return e / (eF + phi + e)


e_peak = phi / 3
mu_c = np.sqrt((eF + phi) / (eF + phi + e_peak))
outflow = dblquad(lambda z, mu: 0.5 * np.exp(-z / mu), mu_c, 1, 0, 40)[0]
assert abs(outflow / (cone_transmission(e_peak) / 4) - 1) < 1e-6

# ---------- assembled spectrum ----------
C = 4 * pi**2 * kF**3 / (3 * beam * I_scr)


def assembled(e):
    mu, w = gauss(20, np.sqrt((eF + phi) / (eF + phi + e)), 1)
    return (source_quadrature(e + phi) * path_formula(e + phi)
            * np.sum(w * mu) / 2)


for e in (0.3 / HA, 2 / HA, 10 / HA):
    assert abs(assembled(e) / (C * e / (e + phi)**4) - 1) < 1e-6
peak_num = peak_of(assembled)
assert abs(peak_num / (phi / 3) - 1) < 1e-3


def shape(x):
    return x / (1 + x)**4


norm = quad(shape, 0, np.inf)[0]
for x in (0.5, 1.0, 5.0):
    part = quad(shape, 0, x)[0] / norm
    assert abs(part - x * x * (x + 3) / (1 + x)**3) < 1e-8
mean_x = quad(lambda x: x * shape(x), 0, np.inf)[0] / norm
assert abs(mean_x - 2) < 1e-6
median_x = brentq(lambda x: quad(shape, 0, x)[0] / norm - 0.5, 0.1, 5)
assert abs(median_x - 1) < 1e-6
top = shape(1 / 3)
half_lo = brentq(lambda x: shape(x) - top / 2, 0, 1 / 3)
half_hi = brentq(lambda x: shape(x) - top / 2, 1 / 3, 10)
below50 = quad(shape, 0, 50 / phi_ev)[0] / norm
direct_yield = C * norm / phi**2


# ---------- elastic scattering and a source that misses the cone ----------
def leak_simulated(trans, ratio, band, n=1500000, depth=2.0):
    """Outflow over the ideal one; lengths in inelastic free paths."""
    z = depth * rng.random(n)
    mu = rng.uniform(-band, band, n)
    edge, escaped = np.sqrt(1 - trans), 0
    while z.size:
        z = z + mu * np.log(1 - rng.random(z.size)) / (1 + ratio)
        out = (z < 0) & (mu > edge)
        escaped += np.count_nonzero(out)
        live = ~out & (rng.random(z.size) < ratio / (1 + ratio))
        z = np.abs(z[live])
        mu = rng.uniform(-1, 1, z.size)
    return escaped / n * depth / (trans / 4)


def leak_diffusion(trans, ratio):
    albedo, step = ratio / (1 + ratio), 1 / (1 + ratio)
    h = albedo * trans / 4
    h /= 1 - albedo * (1 - (1 - trans)**1.5) / 2
    return h / (1 + h * np.sqrt(3 / step)) / (trans / 4)


elastic = elastic_ang / BOHR
lam_peak = path_formula(phi + e_peak)
ratio_peak = lam_peak / elastic
t_peak = cone_transmission(e_peak)
band = kF / np.sqrt(2 * (eF + phi + e_peak))
leak_none = leak_simulated(t_peak, 0.0, band, n=200000)
leak_mc = leak_simulated(t_peak, ratio_peak, band)
leak_df = leak_diffusion(t_peak, ratio_peak)
assert leak_none == 0
# Diffusion theory is approximate near a surface, hence a few per cent
assert abs(leak_mc / leak_df - 1) < 0.06


# ---------- cascade: energy shared uniformly among three ----------
def cascade_exponent(kept):
    return (np.sqrt(1 + 8 * kept) - 1) / 2


def cascade_counts(kept, bins, n=30000):
    energy, counts = np.ones(n), np.zeros(len(bins) - 1)
    while energy.size:
        u = np.sort(rng.random((energy.size, 2)), axis=1)
        parts = np.column_stack((u[:, 0], u[:, 1] - u[:, 0], 1 - u[:, 1]))
        energy = (parts[:, :kept] * energy[:, None]).ravel()
        counts += np.histogram(energy, bins)[0]
        energy = energy[energy > bins[0]]
    return counts / n


bins = np.array([0.03, 0.06, 0.12, 0.24, 0.48])
for kept in (3, 2):
    s = cascade_exponent(kept)
    amp = 2 * kept / (2 * s + 1)
    expected = [quad(lambda x: amp * (x**-s - x**(s + 1)), a, b)[0]
                for a, b in zip(bins[:-1], bins[1:])]
    got = cascade_counts(kept, bins)
    assert np.max(np.abs(got / np.array(expected) - 1)) < 0.04
s_electrons = cascade_exponent(2)


# ---------- peak with neglected effects put back ----------
def ideal(e):
    return e / (e + phi)**4


def screened_source(excess):
    kout = np.sqrt(2 * (eF + excess))
    k, w = gauss(100, 0, kF)

    def primitive(q):
        return (q / (2 * kappa**2 * (q * q + kappa**2))
                + np.arctan(q / kappa) / (2 * kappa**3))
    return np.sum(w * k * (primitive(kout + k) - primitive(kout - k)))


def step_spectrum(e):
    t, w = gauss(60, 0, 1)
    a, b = np.sqrt(e) * t, np.sqrt(e * t * t + eF + phi)
    return np.sum(w * 2 * e * t * 4 * a * b / (a + b)**2) / (e + phi)**4


peak_path = peak_of(lambda e: path_full(e + phi) * cone_transmission(e)
                    / (e + phi)**2)
peak_screen = peak_of(lambda e: screened_source(e + phi)
                      * path_formula(e + phi) * cone_transmission(e))
peak_step = peak_of(step_spectrum)
peak_elastic = peak_of(lambda e: ideal(e) * leak_diffusion(
    cone_transmission(e), path_formula(e + phi) / elastic))
peak_casc = peak_of(lambda e: e / (e + phi)**(2 + s_electrons))
assert abs(peak_casc / (phi / (1 + s_electrons)) - 1) < 1e-3

field = 1e6  # V/m, a rough extraction field
schottky = np.sqrt(const.e * field / (4 * pi * const.epsilon_0))
thermal = const.k * 300 / const.e
plasmon = np.sqrt(4 * kF**3 / (3 * pi)) * HA
# Kanaya-Okayama range for aluminium (mass 26.98, Z 13, 2.70 g/cm3)
reach = 0.0276 * 26.98 * (beam_ev / 1e3)**1.67 / (13**0.89 * 2.70) * 1e4

print(f"Fermi energy (input): {fermi_ev:.1f} eV")
print(f"work function (input): {phi_ev:.1f} eV")
print(f"beam energy (input): {beam_ev:.0f} eV")
print(f"elastic free path (input): {elastic_ang:.0f} angstrom")
print(f"Fermi wavenumber: {kF / BOHR:.3f} 1/angstrom")
print(f"screening wavenumber: {kappa / BOHR:.3f} 1/angstrom")
print(f"screening integral I: {I_scr:.2f} atomic units")
print(f"source, sampled/formula at 15 eV excess: {sample_ratio:.3f}")
print(f"peak, phi/3: {phi_ev / 3:.3f} eV")
print(f"peak, assembled numerically: {peak_num * HA:.3f} eV")
print(f"half-maximum, lower: {half_lo * phi_ev:.3f} eV")
print(f"half-maximum, upper: {half_hi * phi_ev:.3f} eV")
print(f"full width at half maximum: {(half_hi - half_lo) * phi_ev:.3f} eV")
print(f"median energy: {median_x * phi_ev:.2f} eV")
print(f"formal mean energy: {mean_x * phi_ev:.2f} eV")
print(f"fraction of the formal spectrum below 50 eV: {below50:.4f}")
print(f"excess energy at peak: {(phi + e_peak) * HA:.3f} eV")
print(f"inner energy at peak: {(eF + phi + e_peak) * HA:.3f} eV")
print(f"inelastic path at peak: {lam_peak * BOHR:.1f} angstrom")
print(f"same, full golden rule: {path_full(phi+e_peak)*BOHR:.1f} angstrom")
print(f"escape-cone half angle: {np.degrees(np.arccos(mu_c)):.1f} degrees")
print(f"cone transmission E/E' at peak: {t_peak:.4f}")
print(f"direct yield per primary crossing: {direct_yield:.5f}")
print(f"outward wavenumber needed: {k_needed / BOHR:.3f} 1/angstrom")
print(f"largest sampled outward one: {backward / BOHR:.3f} 1/angstrom")
print(f"inelastic/elastic path ratio at peak: {ratio_peak:.2f}")
print(f"outflow/ideal, no elastic scattering: {leak_none:.3f}")
print(f"outflow/ideal, elastic, simulated: {leak_mc:.3f}")
print(f"outflow/ideal, elastic, diffusion: {leak_df:.3f}")
print(f"toy cascade exponent, holes multiply: {cascade_exponent(3):.3f}")
print(f"toy cascade exponent, electrons only: {s_electrons:.3f}")
print(f"peak with full golden-rule path: {peak_path * HA:.2f} eV")
print(f"peak with statically screened source: {peak_screen * HA:.2f} eV")
print(f"peak with abrupt-step reflection: {peak_step * HA:.2f} eV")
print(f"peak with elastic scattering, diffusion: {peak_elastic * HA:.2f} eV")
print(f"peak with electrons-only toy cascade: {peak_casc * HA:.2f} eV")
print(f"extraction field (input): {field / 1e8:.2f} MV/cm")
print(f"barrier lowering by that field: {schottky:.3f} eV")
print(f"change in peak energy above lowered barrier: {-schottky / 3:.3f} eV")
print(f"thermal energy at 300 K: {thermal:.3f} eV")
print(f"long-wavelength plasmon energy: {plasmon:.2f} eV")
print(f"long-wavelength plasmon-decay edge: {plasmon - phi_ev:.2f} eV")
print(f"primary range, Kanaya-Okayama: {reach:.0f} angstrom")
print("all good")
```

It prints:

```
Fermi energy (input): 11.7 eV
work function (input): 4.3 eV
beam energy (input): 5000 eV
elastic free path (input): 10 angstrom
Fermi wavenumber: 1.752 1/angstrom
screening wavenumber: 2.053 1/angstrom
screening integral I: 90.90 atomic units
source, sampled/formula at 15 eV excess: 1.000
peak, phi/3: 1.433 eV
peak, assembled numerically: 1.433 eV
half-maximum, lower: 0.296 eV
half-maximum, upper: 5.034 eV
full width at half maximum: 4.738 eV
median energy: 4.30 eV
formal mean energy: 8.60 eV
fraction of the formal spectrum below 50 eV: 0.9822
excess energy at peak: 5.733 eV
inner energy at peak: 17.433 eV
inelastic path at peak: 41.7 angstrom
same, full golden rule: 51.4 angstrom
escape-cone half angle: 16.7 degrees
cone transmission E/E' at peak: 0.0822
direct yield per primary crossing: 0.00419
outward wavenumber needed: 2.049 1/angstrom
largest sampled outward one: 1.721 1/angstrom
inelastic/elastic path ratio at peak: 4.17
outflow/ideal, no elastic scattering: 0.000
outflow/ideal, elastic, simulated: 0.780
outflow/ideal, elastic, diffusion: 0.793
toy cascade exponent, holes multiply: 2.000
toy cascade exponent, electrons only: 1.562
peak with full golden-rule path: 1.56 eV
peak with statically screened source: 3.11 eV
peak with abrupt-step reflection: 2.03 eV
peak with elastic scattering, diffusion: 1.29 eV
peak with electrons-only toy cascade: 1.68 eV
extraction field (input): 0.01 MV/cm
barrier lowering by that field: 0.038 eV
change in peak energy above lowered barrier: -0.013 eV
thermal energy at 300 K: 0.026 eV
long-wavelength plasmon energy: 15.83 eV
long-wavelength plasmon-decay edge: 11.53 eV
primary range, Kanaya-Okayama: 4135 angstrom
all good
```
